# How much biaxial tension makes a (001) germanium layer direct-gap?

**Question.** A coherent germanium layer with a (001) surface is stretched equally along its two in-plane cube axes. How much strain brings its conduction minimum at $\Gamma$ down to the minima at $L$, and how strongly does that threshold depend on the assumed deformation potentials?

**Answer.** In linear deformation-potential theory the threshold is about 1.7 percent for the room-temperature parameters used here; commonly quoted pressure slopes of the gaps point to about 2.1 percent. Illustrative changes of the conduction-band potentials move it between about 1.4 and 2.1 percent; the central value rounds to two percent, but the lower end of the range does not. The threshold is proportional to the unstrained $\Gamma$–$L$ separation and inversely proportional to the difference of two volume deformation potentials.

## From in-plane strain to volume change

Tensile strain is positive, and $e$ is the common in-plane strain. The surface is free, so its normal stress vanishes. In a cubic crystal,

$$\sigma_{zz}=C_{11}\varepsilon_{zz}+C_{12}(\varepsilon_{xx}+\varepsilon_{yy})=0 .$$

With $\varepsilon_{xx}=\varepsilon_{yy}=e$ and $R=C_{12}/C_{11}$,

$$\varepsilon_{zz}=-2Re,\qquad T\equiv\mathrm{Tr}\,\varepsilon=2e-2Re=2(1-R)e .$$

$T$ is the relative volume change to first order. The layer contracts along its normal, but not enough to cancel the in-plane expansion.

I take rough typical stiffnesses $C_{11}=129$ GPa and $C_{12}=48$ GPa, giving $R=0.372$ and $T=1.256\,e$.

## The two conduction edges

The $\Gamma$ edge is nondegenerate apart from spin. Cubic symmetry therefore allows its energy to depend, at first order, on the trace of the strain alone:

$$\delta E_\Gamma=a_\Gamma T .$$

An $L$ valley has a preferred direction $\mathbf n$, so a second term is allowed:

$$\delta E_L=\Xi_dT+\Xi_u\,\mathbf n\cdot\varepsilon\cdot\mathbf n .$$

For the four valleys, $\mathbf n=(\pm1,\pm1,\pm1)/\sqrt3$, with opposite directions identified. The present strain is diagonal in the cube axes, and every $n_i^2=1/3$. Hence $\mathbf n\cdot\varepsilon\cdot\mathbf n=T/3$ and

$$\delta E_L=\left(\Xi_d+\frac{\Xi_u}{3}\right)T\equiv a_LT .$$

All four valleys move together. Let $\Delta_0=E_\Gamma-E_L$ before straining and $D=a_L-a_\Gamma$. Then

$$E_\Gamma-E_L=\Delta_0+(a_\Gamma-a_L)T=\Delta_0-2(1-R)De .$$

Setting this to zero gives

$$\boxed{e^*=\frac{\Delta_0}{2(1-R)D}} .$$

A common change of reference energy adds the same amount to $a_\Gamma$ and $a_L$ and cancels. The valence-band potentials do not enter, although they affect the size of the gap.

The rough inputs are $\Delta_0=0.14$ eV, $a_\Gamma=-8.2$ eV and $a_L=-1.5$ eV. Thus $D=6.7$ eV and

$$e^*=\frac{0.14}{1.256\times6.7}=0.0166 .$$

The normal strain is $-1.24$ percent and the volume strain is 2.09 percent. The in-plane stress follows by inserting $\varepsilon_{zz}$ into Hooke's law:

$$\sigma_{xx}=(C_{11}+C_{12})e+C_{12}\varepsilon_{zz}
=\left(C_{11}+C_{12}-\frac{2C_{12}^2}{C_{11}}\right)e .$$

At threshold it is 2.35 GPa.

## Sensitivity to the potentials

Taking the logarithm of the threshold and differentiating gives

$$\frac{de^*}{e^*}=\frac{d\Delta_0}{\Delta_0}-\frac{dD}{D}+\frac{dR}{1-R}.$$

Since $dD=da_L-da_\Gamma$,

$$\frac{\partial e^*}{\partial a_\Gamma}=\frac{e^*}{D},\qquad
\frac{\partial e^*}{\partial a_L}=-\frac{e^*}{D}.$$

The magnitude is 0.25 percentage points of strain per eV. A more negative $a_\Gamma$ lowers the threshold; a more negative $a_L$ raises it. An increase of 0.01 eV in $\Delta_0$ adds 0.12 points, while an increase of 0.01 in $R$ adds 0.03.

Now let $a_\Gamma$ vary by $\pm1.0$ eV and $a_L$ by $\pm0.5$ eV. These are illustrative ranges, not measured errors. $D$ then runs from 5.2 to 8.2 eV, and the threshold from 2.14 down to 1.36 percent. The interval is skewed because $e^*\propto1/D$. If $\Delta_0$ and $R$ also vary by $\pm0.01$ eV and $\pm0.01$, the extremes become 1.24 and 2.33 percent. A threshold of 2 percent at the central $\Delta_0$ and $R$ requires $D=5.57$ eV.

To see the typical spread, treat the four inputs as independent and uniformly distributed. A uniform variable of half-width $w$ has variance $w^2/3$, so $\mathrm{var}(D)=(1.0^2+0.5^2)/3=0.417$ eV². The linear formula gives

$$\frac{\mathrm{sd}(e^*)}{e^*}\simeq
\left[\frac{0.417}{6.7^2}+\frac{0.01^2}{3(0.14)^2}+\frac{0.01^2}{3(0.628)^2}\right]^{1/2}=0.105,$$

or 0.175 points of strain. The first term supplies most of the variance. Random sampling with 200,000 draws gives 0.179 points, and 95 percent of the draws have thresholds below 2 percent. That share describes the chosen ranges; correlated errors in the two potentials would change it.

Hydrostatic pressure gives access to the same difference. With bulk modulus $B=(C_{11}+2C_{12})/3=75$ GPa, pressure $P$ produces $T=-P/B$, hence

$$\frac{d(E_\Gamma-E_L)}{dP}=\frac DB=89\ \text{meV/GPa}.$$

A measured difference of pressure slopes can therefore replace two separately assumed potentials. With $a_v=1.2$ eV the present inputs imply 125 meV/GPa for the direct gap and 36 meV/GPa for the $L$ gap. Commonly quoted measured slopes are roughly 120 and 50 meV/GPa. Their difference gives $D\approx5.25$ eV and a threshold near 2.1 percent; with the same ranges centred there, fewer than half the draws would lie below 2 percent.

## Is the layer really direct?

Crossing $L$ is not sufficient: the $\Delta$ valleys along the cube axes must also remain higher. For a valley along axis $i$,

$$\delta E_{\Delta,i}=a_\Delta T+\Xi_u^\Delta\left(\varepsilon_{ii}-\frac T3\right).$$

Under tension the $z$ pair is lowered, since

$$\varepsilon_{zz}-\frac T3=\frac23(\varepsilon_{zz}-e)=-\frac23(1+2R)e .$$

Measure energies from the unstrained valence top, with $E_L=0.66$ eV and $E_\Delta=0.85$ eV. For $a_\Delta=2.5$ eV and $\Xi_u^\Delta=9.5$ eV, the $z$ valleys lie at

$$0.85+2.5(0.0209)-9.5\left(\tfrac23\right)(0.0290)=0.719\ \text{eV}.$$

The common $\Gamma$ and $L$ edge is $0.66-1.5(0.0209)=0.629$ eV, leaving a margin of 0.090 eV. At the corners of the parameter ranges above, with the $\Delta$ parameters fixed, the smallest margin is 0.056 eV.

The valence top is assumed to stay at $\Gamma$. Its $p$ orbitals have strain energies $s$ for $z$ and $-s/2$ for $x,y$, apart from a common shift $a_vT$, where $s=2b(\varepsilon_{zz}-e)$. Spin–orbit coupling is $\lambda\,\mathbf L\cdot\boldsymbol\sigma$, with $\lambda=\Delta_{so}/3$. In the basis $|m=1,\downarrow\rangle$, $|m=0,\uparrow\rangle$, the coupled block is

$$\begin{pmatrix}-s/2-\lambda&\sqrt2\lambda\\ \sqrt2\lambda&s\end{pmatrix}.$$

Its upper eigenvalue is half the trace plus the root of the squared half-difference and squared coupling:

$$E_+=-\frac{\Delta_{so}}6+\frac s4+\frac12\sqrt{\Delta_{so}^2+\Delta_{so}s+\frac94s^2}.$$

The uncoupled $m_j=\pm3/2$ states have energy $\lambda-s/2$. For $b=-2.9$ eV, $s=0.168$ eV is positive, so $E_+$ is the top. Subtracting its unstrained value $\lambda$ and adding $a_vT$, with $a_v=1.2$ eV and $\Delta_{so}=0.29$ eV, gives 0.144 eV. The threshold gap is therefore $0.629-0.144=0.485$ eV, corresponding to 2.56 µm. At 2 percent strain the same formulas put $\Gamma$ 0.028 eV below $L$, with a gap of 0.416 eV.

## A second case: the (111) layer

Orientation matters because the valley along a (111) normal no longer sees one third of the trace. Write its normal strain as $e_n$, so $T=2e+e_n$. The diagonal strain components are $T/3$ and the off-diagonal ones $(e_n-e)/3$. Projecting the cubic stress on the normal gives

$$\sigma_{nn}=\frac{C_{11}+2C_{12}}3(2e+e_n)+\frac{4C_{44}}3(e_n-e)=0,$$

$$e_n=-2e\,\frac{C_{11}+2C_{12}-2C_{44}}{C_{11}+2C_{12}+4C_{44}} .$$

For $C_{44}=67$ GPa, $e_n=-0.369e$ and $T=1.631e$. The valley along the normal is shifted by $a_LT+\Xi_u(e_n-T/3)$. With $\Xi_u=16$ eV,

$$E_\Gamma-E_L=0.14-6.7(1.631e)+16(0.913e)\simeq0.14+3.7e\ \text{eV}.$$

At the (001) threshold strain this is 0.201 eV. In this linear model, tension drives the (111) layer further from a direct gap.

## Where the estimate needs correction

**Strain nonlinearity.** Replacing $T$ by the logarithmic volume strain, $\ln[(1+e)^2(1-2Re)]$, raises the threshold to 1.69 percent. This is a kinematic correction, not a calculation of band curvature. Such curvature would add $qe^2$ to $E_L-E_\Gamma$; a value $q=-27$ eV would raise the threshold by 0.1 points.

**Temperature and population.** A rough low-temperature offset of 0.15 eV raises the threshold to 1.78 percent with the other inputs fixed. At 300 K, equal band edges do not mean equal populations. In atomic units, with $\tau=k_BT_{\rm abs}$, integrating the Boltzmann factor over a parabolic valley gives $\sqrt{m_i\tau/2\pi}$ per direction. For $g$ equivalent valleys and two spins,

$$N=2g\left(\frac\tau{2\pi}\right)^{3/2}\sqrt{m_1m_2m_3}.$$

Take $m_\Gamma=0.04$, $L$ masses $(1.6,0.08,0.08)$ and $\Delta$ masses $(1.35,0.29,0.29)$, in electron masses. At threshold $\Gamma$ holds 1.8 percent of the electrons; at 2 percent strain it holds 5 percent. Solving numerically for half the electrons in $\Gamma$ gives 3.2 percent strain. These are dilute-carrier results with fixed masses.

The light mass also falls with the gap. In a two-band model with edges $E_g$ and 0 and coupling $Pk$, the upper band is $E_g+P^2k^2/E_g$ at small $k$, so $m=E_g/(2P^2)$. At fixed $P$, reducing the gap from 0.80 to 0.485 eV would multiply the $\Gamma$ density of states by $(0.485/0.80)^{3/2}=0.47$ if a single valence band supplied all the coupling. In germanium three valence bands contribute, and strain brings only the top one this close. Including all three, with the coupling fitted to the unstrained mass and no remote bands (Kane energy about 21 eV), gives a weaker factor, about 0.67, with a $\Gamma$ mass of 0.024 along the normal and 0.035 in the plane at threshold. A Kane energy of 26.3 eV with a compensating remote-band term gives 0.62, 0.022 and 0.034 instead. The 3.2 percent figure is still too low: with such strain-dependent band-edge masses, $\Gamma$ holds less than half the electrons at all strains up to 3.9 percent. Nonparabolicity of the $\Gamma$ band raises its share, but in the same model the share still stays below about 0.4. The upper end of this range lies outside the regime of these formulas: the model gap falls to $k_BT_{\rm abs}$ near 3.85 percent and closes just below 4 percent, where dilute carriers, band-edge masses and linear potentials no longer apply.

**Thickness.** Hard walls a distance $h$ apart add $\pi^2w_{zz}/(2h^2)$, where $w_{zz}$ is the inverse mass along the normal. For $\Gamma$, $w_{zz}=1/0.04=25$. For a tilted $L$ ellipsoid,

$$w_{zz}=\frac1{3m_l}+\frac2{3m_t}=8.54 .$$

Cross terms such as $w_{xz}k_xp_z$ are removed by completing the square in $p_z$; they add a phase to the wavefunction but leave this confinement energy unchanged. The $\Gamma$ edge therefore rises faster, and at fixed masses the increase in the $\Gamma$–$L$ threshold scales as $1/h^2$. With the unstrained $\Gamma$ mass it is 0.1 points at $h=27$ nm; with the lighter normal mass of 0.024 found at threshold, it reaches 0.1 points already at about 39 nm.

Strain relaxation pulls towards thinner layers. For mismatch $f$, shear modulus $G$ and Poisson ratio $\nu=R/(1+R)$, consider two perpendicular dislocation arrays, each with $\rho$ lines per unit length. The Burgers vector has length $b_d$; it makes an angle $\theta$ with the dislocation line and an angle $\lambda_d$ with the in-plane direction perpendicular to that line. Each array therefore relieves a strain $\rho b_d\cos\lambda_d$. The isotropic elastic energy per area is

$$U=\frac{2G(1+\nu)}{1-\nu}h(f-\rho b_d\cos\lambda_d)^2
+2\rho\frac{Gb_d^2(1-\nu\cos^2\theta)}{4\pi(1-\nu)}\left(\ln\frac h{b_d}+1\right).$$

The logarithm comes from integrating the squared $1/r$ dislocation strain from the core to the surface; the added 1 is a core estimate. Dislocations first lower the energy when $dU/d\rho=0$ at $\rho=0$:

$$h_c=\frac{b_d(1-\nu\cos^2\theta)}{8\pi f(1+\nu)\cos\lambda_d}\left(\ln\frac{h_c}{b_d}+1\right).$$

For 60-degree dislocations both cosines are $1/2$. With $b_d=0.400$ nm and $f=e^*$, iteration gives $h_c=4.9$ nm. Confinement there raises $\Gamma$ by 0.387 eV and $L$ by 0.132 eV, a penalty of 0.255 eV. With the cubic anisotropic line energy, $h_c$ is about 6.7 nm and the penalty with the same masses about 0.14 eV. Either way such a layer is not direct in this model. Finite barriers would reduce both shifts, and the fixed parabolic masses are a further approximation, so these are rough figures; within the model the conflict between thickness and strain is substantial.

## Reading the number for a real layer

A relaxed InGaAs template is a practical way to impose this tension. Using rough lattice constants of 5.658 Å for Ge, 5.653 Å for GaAs and 6.058 Å for InAs, the required template constant is $5.658(1.0166)=5.752$ Å. Linear interpolation gives an indium fraction of $(5.752-5.653)/(6.058-5.653)\approx0.24$. With hard walls, confinement adds no more than about 0.1 points to the bulk threshold once the uniformly strained layer is about 40 nm thick; finite $\Gamma$ barriers of 0.15 to 0.5 eV lower this to roughly 25 to 35 nm. Such thicknesses exceed the equilibrium limit above, so the layer must be metastable or held by an external stressor. If a fraction $r$ of the mismatch relaxes, the required mismatch becomes $e^*/(1-r)$: 20 percent relaxation raises it from 1.7 to 2.1 percent.
